# How far a metal gate screens remote charges from a channel

A silicon n-channel transistor may have 0.8 nm of SiO2 on the silicon, 2 nm of HfO2 above it and then a metal gate. Charges trapped at the boundary between the two oxides scatter electrons that never touch them. The metal is only 2 nm from those charges. Does it remove the scattering?

The belief that it does has a sound basis. A charge near a metal plane induces an opposite image charge. From far away the pair looks like a dipole, whose potential falls off faster than that of a single charge. It is tempting to conclude that a gate a few nanometres away makes remote charges harmless.

The weak point is "from far away". An electron is deflected through a large angle by the part of the potential that varies over a distance comparable with its own wavelength. What matters is how well the metal screens that part.

## The potential, one wavenumber at a time

Let $z$ point from the silicon towards the metal. The silicon fills $z<0$, with the channel electrons in a thin sheet at $z=-z_0$. SiO2 of thickness $h$ comes next, then HfO2. A fixed charge $e$ lies at the oxide boundary, and an ideal metal lies a distance $s$ above it. The relative permittivities are $\varepsilon_s$, $\varepsilon_i$ and $\varepsilon_h$. The layers are flat and uniform, and the charge is static.

Resolve the potential along the plane into waves of wavenumber $q$. Between charges, Laplace's equation becomes $\phi''=q^2\phi$. At a boundary without charge, $\phi$ and $\varepsilon\phi'$ are continuous, so it is convenient to follow $\phi$ and

$$D=\frac{\varepsilon\phi'}{q}.$$

Across a layer of thickness $d$ the solution of $\phi''=q^2\phi$ gives

$$\phi\to\phi\cosh qd+\frac{D}{\varepsilon}\sinh qd,\qquad D\to D\cosh qd+\varepsilon\phi\sinh qd. \tag{1}$$

Deep in the silicon the potential must die away, so below the channel $\phi\propto\exp(qz)$ and $D=\varepsilon_s\phi$. At the channel, a positive potential attracts electrons. In linear response their density rises by $\Pi e\phi$, where $\Pi(q)$ is the polarizability, and their charge changes by $-e^2\Pi\phi$. Gauss's law says that $\varepsilon_0\varepsilon\phi'$ jumps by minus the sheet charge, here $+e^2\Pi\phi$. If the channel potential is set to 1, then just above the channel

$$\phi=1,\qquad D=\varepsilon_s+\frac{e^2\Pi}{\varepsilon_0q}. \tag{2}$$

Equation (1) carries this pair through the silicon and the SiO2 up to the charge. Call the values there $\phi_c$ and $D_c$, and let $Y=D_c/\phi_c$. Both start positive and (1) keeps them positive, so $Y>0$. This one number holds the whole response of what lies below the charge, channel electrons included.

Above the charge, the potential vanishes on the metal. It is therefore proportional to $\sinh q(z_m-z)$, with $z_m$ the position of the metal. Its slope just above the charge is $-q\coth(qs)$ times its value there. Let $V$ be the actual potential at the charge plane. Gauss's law for the fixed charge reads

$$\varepsilon_0\left[-q\varepsilon_h\coth(qs)\,V-qYV\right]=-e,$$

$$V=\frac{e}{\varepsilon_0q\,[\varepsilon_h\coth(qs)+Y]}. \tag{3}$$

For comparison, remove the metal and let the HfO2 continue without end. The potential above then falls as $\exp(-qz)$, and $\coth(qs)$ is replaced by 1. Nothing else changes.

Everything below the charge is driven by $V$ alone. The channel potential is $V/\phi_c$ in both cases, with the same $\phi_c$. Hence the ratio of channel potentials, with metal to without, is

$$S(q)=\frac{\varepsilon_h+Y}{\varepsilon_h\coth(qs)+Y}. \tag{4}$$

## What the metal cannot do

Subtract (4) from 1:

$$1-S=\frac{\varepsilon_h[\coth(qs)-1]}{\varepsilon_h\coth(qs)+Y}.$$

This is positive, and it becomes smaller as $Y$ grows. Its upper limit is found by setting $Y=0$, which gives $1-\tanh(qs)$. Therefore

$$\tanh(qs)<S<1,\qquad 1-S<\frac{2}{\exp(2qs)+1}. \tag{5}$$

In this model no choice of layers below the charge, and no density of channel electrons, lets the metal remove more. For $qs\gg1$, use $\coth x-1=2/[\exp(2x)-1]$ to obtain

$$1-S\approx\frac{2\varepsilon_h}{\varepsilon_h+Y}\exp(-2qs).$$

The exponent has a simple meaning. The image lies a distance $s$ behind the metal, so its potential travels $2s$ further than that of the charge. A wave of wavenumber $q$ loses a factor $\exp(-2qs)$ on the way and arrives too weak to cancel the original.

The length in this result is the distance from charge to metal. It is close to the gate-channel distance only if the charge is close to the channel. The distinction has consequences, as a second charge position will show.

## Long waves, without and with channel electrons

Without channel electrons, $Y\to\varepsilon_s$ as $q\to0$, while $\coth(qs)\to1/(qs)$. Equation (4) gives

$$S\approx qs\left(1+\frac{\varepsilon_s}{\varepsilon_h}\right)\to0.$$

This is the dipole argument in another form, and here the belief is right.

Channel electrons change the limit. From (2), $qD\to e^2\Pi_0/\varepsilon_0$ with $\Pi_0=\Pi(0)$. By (1), at small $q$ each layer leaves $qD$ unchanged and adds $(qD)d/\varepsilon$ to $\phi$. At the charge plane

$$\frac{1}{qY}=\frac{\phi_c}{qD_c}\to\ell=\frac{\varepsilon_0}{e^2\Pi_0}+\frac{z_0}{\varepsilon_s}+\frac{h}{\varepsilon_i}.$$

Multiply the numerator and denominator of (4) by $q$. The term $q\varepsilon_h$ vanishes and $q\varepsilon_h\coth(qs)\to\varepsilon_h/s$, so

$$S(0)=\frac{1/\ell}{\varepsilon_h/s+1/\ell}=\frac{s/\varepsilon_h}{s/\varepsilon_h+\ell}. \tag{6}$$

This is a capacitance divider: the charge shares its field lines between metal and channel. The channel electrons had already screened the long waves, so the metal has less left to remove.

## Numbers for the stack

Take rough typical values: $\varepsilon_s=11.7$, $\varepsilon_i=3.9$, $\varepsilon_h=20$, $h=0.8$ nm, $s=2$ nm and $z_0=1.5$ nm. The channel holds $n=5\times10^{12}$ cm$^{-2}$ electrons at 300 K. They occupy one parabolic subband with two valleys ($g_v=2$) and mass $m=0.19$ free-electron masses.

The ratio without channel electrons can be checked by hand at $q=0.5$ nm$^{-1}$. At the silicon surface $D/\phi=11.7$. Dividing the two parts of (1), with $t=\tanh(0.4)=0.380$, gives

$$Y=3.9\,\frac{11.7+3.9t}{3.9+11.7t}=6.16.$$

Since $\coth(1)=1.313$, $S=26.16/(26.26+6.16)=0.807$. The metal removes 19% of the amplitude of this wave.

To include the electrons we need $\Pi$. First-order perturbation theory gives

$$\Pi=2g_v\int\frac{d^2k}{(2\pi)^2}\,\frac{f_k-f_{k+q}}{E_{k+q}-E_k},$$

with $f$ the Fermi function and $E_k=\hbar^2k^2/2m$. The substitution $k\to-k-q$ shows that the two terms contribute equally, as principal values. The denominator is $\hbar^2(q^2+2kq\cos\theta)/2m$. The principal value of $\int_0^{2\pi}d\theta/(q^2+2kq\cos\theta)$ is $2\pi/(q\sqrt{q^2-4k^2})$ for $2k<q$ and zero for $2k>q$. Thus

$$\Pi=\frac{4g_vm}{\pi\hbar^2}\int_0^{q/2}\frac{k\,f_k\,dk}{q\sqrt{q^2-4k^2}}.$$

Set $y=\sqrt{1-4k^2/q^2}$. Then $k\,dk=-q^2y\,dy/4$ and the square root is $qy$, which leaves

$$\Pi(q)=D_2\int_0^1 f\!\left[\frac{\hbar^2q^2(1-y^2)}{8m}\right]dy,\qquad D_2=\frac{g_vm}{\pi\hbar^2}. \tag{7}$$

The constant density of states is $D_2=1.587\times10^{14}$ eV$^{-1}$cm$^{-2}$. From $n=D_2k_BT\ln[1+\exp(\mu_F/k_BT)]$ the Fermi level $\mu_F$ lies 22 meV above the subband edge. At $q=0$, (7) gives $\Pi_0=D_2f(0)=1.118\times10^{14}$ eV$^{-1}$cm$^{-2}$.

The terms of (6), in nm, are 0.100 for HfO2, 0.205 for SiO2, 0.128 for silicon and 0.049 for the electrons. So $S(0)=0.100/0.483=0.21$. Even the longest waves keep a fifth of the amplitude they would have without the metal. At other wavenumbers:

| $q$ (nm$^{-1}$) | $qs$ | $S$, no electrons | $S$, with electrons |
|---|---|---|---|
| 0.02 | 0.04 | 0.061 | 0.239 |
| 0.10 | 0.20 | 0.267 | 0.364 |
| 0.25 | 0.50 | 0.545 | 0.574 |
| 0.50 | 1.00 | 0.807 | 0.810 |
| 1.00 | 2.00 | 0.971 | 0.971 |

At $q=1$ nm$^{-1}$ the metal removes 3% of the amplitude. The electrons matter at small $q$, where they raise $Y$ strongly.

## Which waves scatter the electrons

By (3), the potential energy in the channel has magnitude

$$W(q)=\frac{e^2}{\varepsilon_0q\,[\varepsilon_h\coth(qs)\,\phi_c+D_c]}.$$

For $N$ uncorrelated charges per area, the golden rule (Born approximation) gives the rate of momentum loss

$$\frac1\tau=\frac{2\pi}{\hbar}N\int\frac{d^2k'}{(2\pi)^2}\,W^2(1-\cos\theta)\,\delta(E_{k'}-E_k).$$

The factor $1-\cos\theta$ is the fraction of forward momentum lost. With $d^2k'=(m/\hbar^2)\,dE'\,d\theta$, and equal contributions from both halves of the circle,

$$\frac1\tau=\frac{Nm}{\pi\hbar^3}\int_0^\pi W^2(q)(1-\cos\theta)\,d\theta,\qquad q=2k\sin\frac\theta2. \tag{8}$$

Since $1-\cos\theta=q^2/2k^2$, long waves count for little: they barely turn the electron. This is where the belief fails, because the metal screens best the long waves, which contribute little to the loss of momentum.

Take an electron of energy $k_BT=25.9$ meV, for which $k=0.359$ nm$^{-1}$. The mean $q$, weighted by the integrand of (8) with the metal present, is 0.52 nm$^{-1}$. There $qs=1.04$ and $S=0.82$. With $N=10^{13}$ cm$^{-2}$, numerical quadrature of (8) gives $2.04\times10^{12}$ s$^{-1}$ with metal and $3.69\times10^{12}$ s$^{-1}$ without. The metal lengthens $\tau$ by a factor 1.8, and 55% of the scattering remains. The factor is the average of $1/S^2$ over the same weight. It exceeds $1/0.82^2=1.5$ because the longer waves in the average have much larger $1/S^2$.

Electrons with energies below $k_BT$ have smaller $q$ and gain more. The factor is 6.7 at 1 meV, 2.4 at 10 meV and 1.7 at 100 meV. It passes through a shallow minimum of about 1.65 between 40 and 100 meV and then rises slowly to a limit of 1.76. The limit exists for a reason visible in (8). Once $2k$ exceeds the range of $q$ in which $W$ is appreciable, $d\theta\approx dq/k$ and

$$\frac1\tau\approx\frac{Nm}{2\pi\hbar^3k^3}\int_0^\infty W^2q^2\,dq.$$

The integral no longer depends on energy, so neither does the ratio of the two rates. The same formula shows that $\tau$ grows as $E^{3/2}$.

## The mobility

In a weak field $F$ along $x$, the Boltzmann equation shifts the distribution by $\delta f=eF\tau v_x\,\partial f/\partial E$. Averaging $v_x$ over it, with $v_x^2\to v^2/2=E/m$ and a constant density of states, gives

$$\mu=\frac em\,\frac{\int_0^\infty E\,\tau(E)\,(-\partial f/\partial E)\,dE}{\int_0^\infty f\,dE}. \tag{9}$$

Quadrature gives a mobility limited by remote charge of about 20,900 cm$^2$/Vs with the metal and 12,500 cm$^2$/Vs without, a gain of 1.68. In terms of the inverse mobility, 60% of the scattering remains. These mobilities exceed $e\tau/m=4500$ cm$^2$/Vs for an electron of energy $k_BT$ with the metal, because (9) favours fast electrons, whose $\tau$ is long.

With all else fixed, the gain is 3.2 for 1 nm of HfO2, 1.7 for 2 nm and 1.2 for 4 nm. A closer metal does help, but even at 1 nm nearly a third of the scattering remains.

## Moving the charge instead of the gate

Keep the gate-channel distance at 4.3 nm and move the charge up through the HfO2, to 0.5 nm from the metal. If gate-channel distance were the controlling length, $S$ would not change. At $q=1$ nm$^{-1}$ it falls from 0.97 to 0.63.

Equation (4) explains the new value. A thick layer of HfO2 below the charge makes $Y$ approach $\varepsilon_h$, by (1). Then

$$S\to\frac{2}{\coth(qs)+1}=1-\exp(-2qs),$$

which is 0.63 for $qs=0.5$. A wave that varies quickly on the scale of the gate-channel distance can thus be screened appreciably if its source is next to the metal.

The mobility gain from the metal is now 13 instead of 1.7. The charge is also further from the channel, which helps with or without metal. In this model, then, remote charge does least harm next to the gate. The large gain, however, assumes an ideal metal, and its size is sensitive to that assumption.

## How far the model reaches

The layer thicknesses, permittivities and electron density are roughly those of a silicon transistor with HfO2 and a metal gate. The calculated mobilities are not those of such a device: they are far above the few hundred cm$^2$/Vs typical of the total mobility in a silicon inversion layer. Phonons and interface roughness also scatter. If these are assigned a mobility of 300 cm$^2$/Vs and inverse mobilities are added, the total is 296 cm$^2$/Vs with metal and 293 without. That sum is only approximate, because the remote-charge rate depends strongly on energy. If the other mechanisms have a rate independent of energy and the rates are added at each energy, the totals are 291 and 285 cm$^2$/Vs. Either way, for these parameters the metal's effect on remote charge hardly shows in the total.

The gain itself depends on several simplifications, changed here one at a time:

- A real metal lets the field in over a short screening length $\lambda$. For long waves this adds $\varepsilon_h\lambda$ to $s$ if the metal's background permittivity is 1. A rough $\lambda=0.05$ nm adds 1 nm, and the gain falls from 1.68 to 1.32. For the charge 0.5 nm from the metal, the effective distance for long waves triples, and the gain falls from 13 to about 3.
- Spreading the sheet into a smooth profile $\propto x^2\exp(-3x/z_0)$, with $x$ the depth and the same mean depth, gives a gain of 1.50. It also roughly halves the remote-charge mobilities, to about 10,100 and 6,800 cm$^2$/Vs, so the totals with rates added at each energy become 284 and 276 cm$^2$/Vs.
- A triangular-well estimate of the levels puts roughly 40% of the electrons outside the lowest subband, so a single subband is a crude assumption. If all electrons were in the other four valleys, at mean depth 2.5 nm and treated as isotropic with their density-of-states mass 0.42, the gain would be 2.15. With their actual in-plane masses, 0.19 and 0.92, it would be about 2.0.

For charge at the oxide boundary, these changes move the gain between about 1.3 and 2.2. They are estimates, not bounds: the smooth profile and the real metal taken together lower the gain to about 1.2. None of them makes the metal remove all the scattering.

The Born approximation needs a weak potential. With the metal present, the root-mean-square potential energy, from $N\int W^2q\,dq/2\pi$, is 7 meV, about a quarter of $k_BT$. Without the metal it is 12 meV, nearly half of $k_BT$. These values make the approximation reasonable for electrons of thermal energy without proving it accurate. For much slower electrons it is unreliable, so the factor 6.7 at 1 meV is only a rough guide.

Two restrictions concern the argument itself. Equation (4) requires the charge to lie between channel and metal, with a uniform dielectric from charge to metal. It also treats static charge: vibrating ions in the oxide and potential variations of the metal surface need their own calculation.

The belief is therefore a good guide for slow variations in a channel with few electrons. For scattering, the quantity to estimate is $qs$, where $s$ is the distance from charge to metal. For thermal electrons $q$ is comparable with their wavenumber; for fast ones it is limited by the range in which $W$ is appreciable. In the example $qs$ is close to one for an electron of energy $k_BT$, and more than half of the remote-charge scattering survives.
